# Mean free path of two-dimensional electrons from density and mobility

## Problem

Electrons in a semiconductor channel form a two-dimensional gas of sheet density \(n=10^{12}\ \mathrm{cm^{-2}}\) and mobility \(\mu=10^4\ \mathrm{cm^2/Vs}\). They occupy one conduction valley and one subband, with both spin directions. The gas is degenerate: the thermal energy is much smaller than the Fermi energy, so the current is carried by electrons at the Fermi level.

(a) Estimate the mean free path from dimensions and orders of magnitude.

(b) Derive it from the linearised Boltzmann equation, with all numerical factors, and compare.

(c) Decide under which conditions the result can be used for a GaN channel at 4.2 K.

The band is isotropic in the plane, so the Fermi line is a circle of radius \(k_F\) on which all electrons have the same speed \(v_F\). Scattering is elastic, and its rate depends only on the angle through which the electron is turned. The field is weak enough for a linear response. The elementary charge \(e\) is positive, an electron carries \(-e\), and \(\mu\) is the positive ratio of drift speed to field.

## First estimate by scaling

The density defines one length, the typical distance between electrons:

\[
d=n^{-1/2}=(10^{16}\ \mathrm{m^{-2}})^{-1/2}=10\ \mathrm{nm}.
\]

The exclusion principle forces electrons at this spacing to have momenta up to about \(p\sim\hbar/d\), so their speed is \(v\sim\hbar/(md)\), with \(m\) the effective mass.

The mobility gives a time. In a field \(E\) an electron gains the speed \(eE\tau/m\) before scattering removes it. Hence \(\mu\sim e\tau/m\), or \(\tau\sim m\mu/e\). The product of speed and time is

\[
l\sim v\tau\sim\frac{\hbar}{md}\,\frac{m\mu}{e}=\frac{\hbar}{e}\,\mu\sqrt n .
\]

The mass has cancelled. A heavier electron with the same momentum is slower, but the same mobility then implies a proportionally longer time between losses of momentum.

With \(\hbar/e=6.582\times10^{-16}\ \mathrm{V\,s}\) and \(\mu=1\ \mathrm{m^2/Vs}\),

\[
l\sim 6.582\times10^{-16}\times1\times10^{8}\ \mathrm m\approx 66\ \mathrm{nm}.
\]

The estimate fixes how \(l\) depends on \(n\) and \(\mu\), but not the numerical factor. It also leaves open what "free path" means when many collisions turn the electron only slightly.

## Exact solution within the model

### The Fermi wavevector

In a large square of side \(L\) with periodic boundary conditions, the allowed wavevectors form a square lattice with one point per area \((2\pi/L)^2\). The filled circle has area \(\pi k_F^2\), and each point holds two electrons, one for each spin. The number of electrons per area is therefore

\[
n=\frac{2}{L^2}\,\frac{\pi k_F^2}{(2\pi/L)^2}=\frac{k_F^2}{2\pi},
\qquad k_F=\sqrt{2\pi n}.
\]

For the given density,

\[
k_F=\sqrt{2\pi\times10^{16}\ \mathrm{m^{-2}}}=2.507\times10^{8}\ \mathrm{m^{-1}}=0.2507\ \mathrm{nm^{-1}}.
\]

### The Boltzmann equation on the Fermi circle

Let the field \(E\) point along \(x\), and let \(\theta\) be the angle between an electron's velocity and \(x\). The force is \(-eE\), so wavevectors change at the rate \(\dot k_x=-eE/\hbar\). In a uniform steady state this drift is balanced by collisions:

\[
-\frac{eE}{\hbar}\frac{\partial f}{\partial k_x}
=\int_0^{2\pi}W(\theta-\theta')\,[f(\theta')-f(\theta)]\,d\theta' .
\]

Here \(W(\alpha)\,d\alpha\) is the rate of scattering through an angle between \(\alpha\) and \(\alpha+d\alpha\), with \(W(\alpha)=W(-\alpha)\). The exclusion principle does not spoil the simple form of the right side. Scattering in, minus scattering out, is proportional to \(f'(1-f)-f(1-f')=f'-f\), because the products cancel.

Now write \(f=f_0+(-\partial f_0/\partial\varepsilon)\,\varphi(\theta)\), where \(f_0\) is the Fermi function of the energy \(\varepsilon\) and \(\varphi\) is proportional to the field. To first order in \(E\), the left side needs only \(f_0\). Since \(\partial\varepsilon/\partial k_x=\hbar v_x=\hbar v_F\cos\theta\),

\[
-\frac{eE}{\hbar}\frac{\partial f_0}{\partial k_x}
=-eEv_F\cos\theta\,\frac{\partial f_0}{\partial\varepsilon}
=eEv_F\cos\theta\left(-\frac{\partial f_0}{\partial\varepsilon}\right).
\]

On the right side \(f_0\) drops out, because elastic scattering connects states of equal energy. The common factor \(-\partial f_0/\partial\varepsilon\) cancels:

\[
eEv_F\cos\theta=\int_0^{2\pi}W(\theta-\theta')\,[\varphi(\theta')-\varphi(\theta)]\,d\theta' .
\]

The left side suggests the trial solution \(\varphi=-eEv_F\tau_{\rm tr}\cos\theta\) with an unknown time \(\tau_{\rm tr}\). Its minus sign says that fewer electrons move along the field than against it, as their negative charge requires. Put \(\theta'=\theta+\alpha\) and use

\[
\cos(\theta+\alpha)-\cos\theta=-(1-\cos\alpha)\cos\theta-\sin\alpha\sin\theta .
\]

The term with \(\sin\alpha\) integrates to zero because \(W\) is even. What remains is

\[
eEv_F\cos\theta=eEv_F\tau_{\rm tr}\cos\theta\int_0^{2\pi}W(\alpha)(1-\cos\alpha)\,d\alpha ,
\]

which holds for every \(\theta\) if

\[
\frac1{\tau_{\rm tr}}=\int_0^{2\pi}W(\alpha)(1-\cos\alpha)\,d\alpha .
\]

This is the transport scattering rate. A collision that hardly turns the electron contributes little, and a reversal counts twice. A constant could be added to \(\varphi\) without disturbing the collision integral, but it would change the number of electrons and is excluded by the fixed density.

### From the current to the mobility

The current density is the charge \(-e\) times the sum of \(v_x\) over the change of occupation. With \(D\) the density of states per area at the Fermi level, and \(\langle\ldots\rangle\) the average over \(\theta\),

\[
j=-eD\,\langle v_F\cos\theta\,\varphi\rangle
=e^2Dv_F^2\tau_{\rm tr}E\,\langle\cos^2\theta\rangle
=\tfrac12e^2Dv_F^2\tau_{\rm tr}E .
\]

The density of states follows from the counting above:

\[
D=\frac{dn/dk}{d\varepsilon/dk}\bigg|_{k_F}=\frac{k_F/\pi}{\hbar v_F}.
\]

Hence the conductivity \(\sigma=j/E\) is

\[
\sigma=\frac{e^2k_Fv_F\tau_{\rm tr}}{2\pi\hbar}=\frac{e^2}{h}\,k_Fl,
\qquad l=v_F\tau_{\rm tr}.
\]

Since \(n=k_F^2/2\pi\), the factor \(k_F/2\pi\) equals \(n/k_F\). With \(\sigma=ne\mu\),

\[
\mu=\frac{\sigma}{ne}=\frac{e\,l}{\hbar k_F},
\qquad\text{so}\qquad
l=\frac{\hbar k_F\mu}{e}=\frac{\hbar}{e}\,\mu\sqrt{2\pi n}.
\]

No step used a parabolic band. The effective mass cancels because \(v_F\) enters the density of states in the denominator and the current in the numerator.

### A second view of the same factor

The solution \(\varphi\) describes a Fermi disk shifted rigidly by \(\delta=eE\tau_{\rm tr}/\hbar\) against the field. The shift adds electrons on one side of the disk and removes them on the other, in a strip of width \(\delta\cos\theta\), with \(\theta\) now measured from the direction of the shift. The mean speed in that direction is the strip's contribution divided by the area of the disk:

\[
v_{\rm drift}=\frac{1}{\pi k_F^2}\int_0^{2\pi}(v_F\cos\theta)(\delta\cos\theta)\,k_F\,d\theta
=\frac{v_F\delta}{k_F}=\frac{ev_F\tau_{\rm tr}}{\hbar k_F}\,E .
\]

This is the same mobility. The argument was tested numerically for the band \(\varepsilon(1+a\varepsilon)=\hbar^2k^2/2m\), with \(m=0.2\,m_0\), \(m_0\) the free-electron mass, and a deliberately large \(a=20\ \mathrm{eV^{-1}}\). The Fermi speed is then 0.715 of the parabolic value. The path computed from the drift of the shifted disk still agrees with \(v_F\tau_{\rm tr}\) to the six decimals printed.

### The number

\[
l=(6.582\times10^{-16}\ \mathrm{V\,s})(2.507\times10^{8}\ \mathrm{m^{-1}})(1\ \mathrm{m^2/Vs})
=1.65\times10^{-7}\ \mathrm m .
\]

The units reduce to metres, since volts and seconds cancel. The transport mean free path is

\[
l\approx165\ \mathrm{nm}=0.165\ \mu\mathrm m .
\]

## Comparison of the two results

The ratio of the exact result to the estimate is

\[
\frac{l_{\rm exact}}{l_{\rm scaling}}=\sqrt{2\pi}\approx2.51 .
\]

The estimate lies about 60% below the exact value. The whole difference comes from the counting of states: the momentum at the Fermi circle is \(\sqrt{2\pi}\,\hbar/d\), not \(\hbar/d\). The other ingredient, \(\tau\sim m\mu/e\), was already correct for a parabolic band if \(\tau\) is read as \(\tau_{\rm tr}\), because then \(\hbar k_F=mv_F\) and \(\mu=e\tau_{\rm tr}/m\).

Both results give \(l\propto\mu\sqrt n\). Halving the mobility at fixed density halves the path to about 82 nm. Halving the density at fixed mobility divides it by \(\sqrt2\), to about 117 nm. In a gated channel the mobility generally changes with density, so the square root alone does not describe a gate sweep.

The valley count acts in the same way. If the electrons are shared equally by \(g_v\) equivalent isotropic valleys, each holds \(n/g_v\), and \(k_F=\sqrt{2\pi n/g_v}\). Density and density of states both gain the factor \(g_v\), so \(\mu=el/(\hbar k_F)\) is unchanged. Two valleys at the same total density and mobility therefore give 116.7 nm. The scaling estimate does not see this difference, since it knows only the total density.

## What the path measures

Take an electron that starts along \(x\) with speed \(v_F\). In a short time \(dt\) it turns by \(\alpha\) with probability \(W(\alpha)\,d\alpha\,dt\). By the trigonometric identity used above, the average of \(\cos\theta\) obeys

\[
\frac{d}{dt}\langle\cos\theta\rangle=-\frac{\langle\cos\theta\rangle}{\tau_{\rm tr}},
\qquad \langle\cos\theta\rangle=e^{-t/\tau_{\rm tr}} .
\]

Its mean displacement along the starting direction is

\[
\int_0^\infty v_Fe^{-t/\tau_{\rm tr}}\,dt=v_F\tau_{\rm tr}=l .
\]

So 165 nm is the mean distance an electron advances before its direction is forgotten. The mean flight between single collisions is \(v_F\tau_1\), with \(1/\tau_1=\int W\,d\alpha\), where the weight \(1-\cos\alpha\) is missing.

If all angles are equally likely, the cosine term integrates to zero and the two paths are equal. If small angles dominate, they differ strongly. For the illustrative choice \(W\propto e^{5\cos\alpha}\), the ratio \(\tau_{\rm tr}/\tau_1\) is 9.38, and the flight between collisions is only

\[
165\ \mathrm{nm}/9.38\approx17.6\ \mathrm{nm}.
\]

A random walk of 100,000 electrons, each making 100 flights with this distribution of angles, gave a mean advance of \(9.46\pm0.09\) single flights, in agreement with the ratio. Mobility and density therefore fix the transport path but not the distance between collisions, which needs separate knowledge of the scattering angles.

## The result applied to GaN at 4.2 K

GaN has one conduction valley with a nearly isotropic mass in the plane of the usual channel. Rough typical values are a mass of \(0.2\,m_0\) and a relative permittivity of 9.5. In the parabolic approximation,

\[
v_F=\frac{\hbar k_F}{m}=1.45\times10^{7}\ \mathrm{cm/s},\qquad
\tau_{\rm tr}=\frac{m\mu}{e}=1.14\ \mathrm{ps},
\]

and their product is again 165 nm. The Fermi energy is \(\varepsilon_F=\hbar^2k_F^2/2m=12.0\ \mathrm{meV}\), and the sheet resistance is \(1/(ne\mu)=624\ \Omega\).

**Temperature.** At 4.2 K the thermal energy \(k_BT\) is 0.362 meV, about 3% of \(\varepsilon_F\), so the gas is degenerate. If the scattering time grows in proportion to energy, averaging over the thermal window multiplies the mobility by \(1+\tfrac{\pi^2}{3}(k_BT/\varepsilon_F)^2\), an increase of 0.3% relative to its zero-temperature value.

**Band shape.** A rough nonparabolicity of \(0.2\ \mathrm{eV^{-1}}\) raises the mass at the Fermi level by 0.5% if only the in-plane energy is counted, and by 1.1 to 1.4% once the kinetic energy of confinement, about 16 to 22 meV, is included. This shifts \(v_F\) and the inferred \(\tau_{\rm tr}\) in opposite directions and leaves \(l\) unchanged.

**Quantum interference.** The Boltzmann equation treats electrons as particles between collisions, which requires \(k_Fl\gg1\). Here \(k_Fl=41.4\), and its inverse, 2.4%, sets the scale of the corrections. It is not a bound on them. If small angles dominate the scattering, the flight between collisions is much shorter than \(l\), and the picture of separate, independent collisions is less secure than \(k_Fl\) suggests, although motion through a smooth potential can still be nearly classical. For the illustrative flight of 17.6 nm, the product with \(k_F\) is only 4.4.

**Field.** At 1 V/cm the drift speed is \(10^4\ \mathrm{cm/s}\), less than a thousandth of \(v_F\), so the Fermi circle is hardly displaced. Heating is the stricter limit. Each electron absorbs the power \(e\mu E^2=10^4\ \mathrm{eV/s}\). With an assumed energy relaxation time of 1 ns, it holds an extra energy \(u=0.01\ \mathrm{meV}\). The thermal energy per electron of a degenerate parabolic gas in two dimensions is \(\pi^2(k_BT)^2/6\varepsilon_F\), so the electron temperature \(T_e\) follows from

\[
(k_BT_e)^2=(k_BT)^2+\frac{6\varepsilon_Fu}{\pi^2}
\approx(0.131+0.073)\ \mathrm{meV^2},
\]

which gives \(T_e\approx5.2\ \mathrm K\). The gas is still degenerate, but it is no longer at the temperature of the crystal.

**Second subband.** This assumption depends most on the structure of the channel. A Hartree calculation was made with a hard wall at the interface, all electrons in the lowest subband, and no exchange or correlation, on an interval 60 nm deep. For a buffer without fixed charge the second level comes out 11.3 meV above the first, slightly less than the Fermi energy. This spacing is not a true subband gap, although the output labels it so. Without fixed charge the potential becomes flat beyond the electrons, and the second level is confined on that side only by the artificial wall at 60 nm, so its energy depends on the chosen depth. The spacing is 12.3 meV for a depth of 40 nm and 10.7 meV for 240 nm, approaching the 10.6 meV by which the lowest level lies below the flat part of the potential. Since this is less than the Fermi energy, the calculation with one filled subband is not fully consistent, but the error is small. If higher states are allowed to fill at 4.2 K, only about 0.5% of the electrons move into them, and their charge raises the spacing to about 12.6 meV. The neglected exchange and correlation matter more at this low density. In the local-density approximation they bind the second level and raise the spacing to about 23 meV, twice the Fermi energy. If electrons did occupy higher states, scattering between the states could alter the mobility, and one number \(l\) would no longer describe all electrons. With a rough fixed negative charge of \(2\times10^{11}\ \mathrm{cm^{-2}}\) in the buffer, the Hartree gap is 34.5 meV (about 43 meV with local-density exchange and correlation), far above the Fermi energy, and a single subband is a sound assumption.

**Comparison with real devices.** A mobility near \(10^4\ \mathrm{cm^2/Vs}\) is reasonable for a good GaN channel at low temperature. The density is low for GaN: transistor channels typically hold nearer \(10^{13}\ \mathrm{cm^{-2}}\). Transistors also work at or above room temperature, where a rough mobility is \(1500\ \mathrm{cm^2/Vs}\). At the low density of this example the gas is then no longer degenerate, since \(k_BT=25.9\ \mathrm{meV}\) at 300 K exceeds the Fermi energy of 12 meV. At the density of the problem, the degenerate formula would then give \(0.15\times165\approx25\ \mathrm{nm}\). Averaging the speed over the thermal window, with weight \(-\partial f_0/\partial\varepsilon\), one subband and an energy-independent scattering time, gives 37 nm. In a gas that is not degenerate the path depends on the average chosen: weighting each energy by its share of the current, \(\varepsilon\,(-\partial f_0/\partial\varepsilon)\), gives 52 nm instead. Either value is a rough size only, because higher subbands fill and scattering by lattice vibrations is not elastic. At this density the path at room temperature is thus several times shorter than at 4.2 K, mainly because the mobility is lower. At the transistor density of \(10^{13}\ \mathrm{cm^{-2}}\) the Fermi energy in one parabolic subband would be ten times larger, about 120 meV, and the gas would still be fairly degenerate at 300 K. The formula then gives \(0.15\times\sqrt{10}\times165\approx78\ \mathrm{nm}\), again only as a rough size, since in the Hartree model with the charged buffer about an eighth of the electrons then occupy higher subbands and the Fermi level lies nearer 104 meV above the lowest one.

The derivation also assumed a uniform steady state, which needs a channel much longer than \(l\). In a channel of 100 nm at 4.2 K, many electrons would cross without losing their direction. The 165 nm path would still describe scattering in the material, but the current would not follow from the mobility alone.

The main computed values are listed in the numerical output below.

## Table of computed values

```
sheet density: 1.00e+12 cm^-2
mobility: 10000 cm2/Vs
hbar/e: 6.58212e-16 V s
Fermi wavevector: 0.25066 nm^-1
MEAN FREE PATH: 164.99 nm
same in micrometres: 0.1650 um
path for two valleys, same n and mobility: 116.7 nm
GaN mass (rough): 0.2 m0
GaN relative permittivity (rough): 9.5
temperature: 4.2 K, kT = 0.362 meV
Fermi energy: 11.97 meV
Fermi velocity: 1.451e+07 cm/s
transport time: 1.137 ps
velocity times time: 164.99 nm
sheet resistance: 624.2 ohm
k_F l: 41.4, 1/(k_F l): 2.42 %
test kernel exp(kappa cos theta), kappa: 5.0
test kernel, transport/single-collision time: 9.379
random walk, same ratio: 9.46 +- 0.09
single-collision path for that kernel: 17.6 nm
matrix path / (v_F tau_tr): 1.00000000
nonparabolic test: speed / parabolic speed 0.715
nonparabolic test: formula path / (v_F tau) 1.000000
thermal change of mean speed at 4.2 K: -0.0378 %
thermal change of mobility if tau ~ energy: 0.301 %
nonparabolicity (rough): 0.2 per eV
nonparabolic change of mass at k_F: 0.48 %
field for heating estimate: 1.0 V/cm
drift velocity at that field: 1.00e+04 cm/s
energy relaxation time (assumed): 1.0 ns
electron temperature at that field: 5.24 K
300 K mobility (rough): 1500 cm2/Vs
300 K kT: 25.85 meV
300 K one-subband mean path: 36.7 nm
Hartree subband gap, flat buffer: 11.3 meV
fixed buffer charge (rough): 2.0e+11 cm^-2
Hartree subband gap, charged buffer: 34.5 meV
```
